# Gate-Voltage Transient from a Drain Ramp and the False Turn-On Criterion

A switching-loss calculation for a half-bridge needs a decision before it starts: may the transistor that is held off be treated as an open channel while its drain voltage rises? If the rising drain lifts the gate above threshold, the channel conducts while there is voltage across it, and a loss term is missing. For the half-bridge as a whole it is the bus voltage times the charge that passes through the channel; the drain voltage at that time decides how much of it is dissipated in the held-off transistor. The same decision fixes the largest resistance allowed in the turn-off gate path. This appendix derives the gate transient, the turn-on criterion and the limits within which a constant-capacitance calculation can be trusted.

## 1. Circuit and conventions

The source is grounded. The internal gate voltage is $v(t)$, and the drain voltage is $v_d(t)$. The driver holds the far end of the gate path at the off-level $V_{\rm off}$. The resistance $R$ is the total between that level and the internal gate: driver output, external resistor and internal gate resistance.

The drain rises from zero to $V_b$ at constant slope $S>0$, so the ramp lasts

$$T=\frac{V_b}{S}.$$

Before the ramp the gate is at rest, $v(0)=V_{\rm off}$. The ramp is imposed by the rest of the circuit; channel current does not alter it. Inductance is left out until Section 7. The gate-source capacitance $C_{gs}$ is constant throughout, and the gate-drain (Miller) capacitance $C_{gd}$ is constant until Section 5.

False turn-on is defined here as the gate voltage exceeding a threshold $V_{th}>V_{\rm off}$. A real channel turns on gradually, so the threshold is a convention tied to a chosen small current. Two abbreviations are used:

$$u=v-V_{\rm off},\qquad D=V_{th}-V_{\rm off}.$$

Thus $u$ is the induced voltage and $D$ is the distance to threshold.

## 2. The transient

The current entering the gate node through $C_{gd}$ is $C_{gd}\,d(v_d-v)/dt$. It leaves through $C_{gs}$ and through the resistor:

$$C_{gd}\frac{d(v_d-v)}{dt}=C_{gs}\frac{dv}{dt}+\frac{v-V_{\rm off}}{R}.$$

During the ramp $dv_d/dt=S$, and $dv/dt=du/dt$ because $V_{\rm off}$ is constant. Moving the term $-C_{gd}\,du/dt$ to the right gives

$$C_{iss}\frac{du}{dt}+\frac{u}{R}=C_{gd}S,\qquad C_{iss}=C_{gs}+C_{gd}.$$

Divide by $C_{iss}$, set $\tau=RC_{iss}$, and multiply by $e^{t/\tau}$. The left side becomes a total derivative:

$$\frac{d}{dt}\left(u\,e^{t/\tau}\right)=\frac{C_{gd}S}{C_{iss}}\,e^{t/\tau}.$$

Integrating from $0$ to $t$ with $u(0)=0$ gives $u\,e^{t/\tau}=(C_{gd}S/C_{iss})\,\tau\,(e^{t/\tau}-1)$. Since $\tau/C_{iss}=R$,

$$\boxed{\,v(t)=V_{\rm off}+RC_{gd}S\left(1-e^{-t/\tau}\right),\quad 0\le t\le T\,}$$

After $T$ the drain is fixed and the source term vanishes. Then $C_{iss}\,du/dt+u/R=0$, and

$$u(t)=u_p\,e^{-(t-T)/\tau},\qquad u_p=RC_{gd}S\left(1-e^{-T/\tau}\right).$$

The induced voltage rises throughout the ramp and falls afterwards, so $u_p$ is its peak.

Two consequences matter in use. First, a falling drain ramp, starting from a gate at rest, replaces $S$ by $-S$ in the source term. The gate then dips to $V_{\rm off}-u_p$, which has to be compared with the negative gate rating. This equality of dip and rise holds only for constant $C_{gd}$; if $C_{gd}$ grows as the drain voltage falls, the dip can be larger than the rise and must be computed separately. Second, the resistor current is $u/R$. A probe at the package terminal, with resistance $R_{\rm ext}$ between it and the driver level, therefore sees an excursion of $(R_{\rm ext}/R)\,u$. It misses the drop across the internal gate resistance.

## 3. The criterion and its two limits

False turn-on occurs if and only if $u_p>D$:

$$\boxed{\,RC_{gd}S\left[1-\exp\left(-\frac{V_b}{SRC_{iss}}\right)\right]>V_{th}-V_{\rm off}\,}$$

To see how the peak depends on the parameters, define

$$x=\frac{T}{\tau}=\frac{V_b}{SRC_{iss}},\qquad V_{\rm div}=\frac{C_{gd}}{C_{iss}}V_b.$$

Then $V_{\rm div}/x=RC_{gd}S$, so

$$u_p=V_{\rm div}\,g(x),\qquad g(x)=\frac{1-e^{-x}}{x}.$$

The derivative is

$$g'(x)=\frac{xe^{-x}-1+e^{-x}}{x^2}=\frac{e^{-x}(1+x-e^x)}{x^2}<0,$$

because $e^x>1+x$ for $x>0$. With the capacitances and $V_b$ held fixed, $x$ depends on $R$ and $S$ through their product. The peak therefore grows with $RS$, and halving the slope has the same effect on it as halving the resistance.

**Slow ramp, $T\gg\tau$.** The exponential is negligible and $u_p\to RC_{gd}S$. The Miller current $C_{gd}S$ flows through the resistor, and $C_{gs}$ has no influence on the peak.

**Fast ramp, $T\ll\tau$.** Expanding, $g(x)=1-x/2+\dots$, and $u_p\to V_{\rm div}$. The resistor has no time to remove charge, and the two capacitances form a divider.

Since $1-e^{-x}<1$ and $1-e^{-x}<x$, both limits are upper bounds at any finite $R$ and $S$:

$$u_p<\min\left(RC_{gd}S,\;V_{\rm div}\right).$$

If either bound is at or below $D$, the constant-capacitance model predicts no false turn-on.

## 4. Critical resistance and slope

Let $m=D/V_{\rm div}$. If $m\ge1$, no finite $R$ or $S$ brings the gate above threshold. If $0<m<1$, the boundary is $g(x)=m$, or

$$1-e^{-x}=mx.$$

Put $x=1/m+y$. The right side becomes $1+my$, so $-my=e^{-1/m}e^{-y}$. Multiplying by $-e^{y}/m$ gives

$$y\,e^{y}=-\frac{1}{m}e^{-1/m}.$$

The Lambert function $W$ is defined by $We^W=z$, so $y$ is a value of $W$ at this argument. There are two real ones. One is $y=-1/m$, which lies below $-1$ and belongs to the branch $W_{-1}$; it gives $x=0$, introduced when $g(x)=m$ was multiplied by $x$. The principal branch $W_0>-1$ gives the wanted positive root:

$$\boxed{\,x_c=\frac1m+W_0\left(-\frac1m e^{-1/m}\right)\,}$$

From the definition of $x$,

$$R_c=\frac{V_b}{SC_{iss}x_c}\ \text{at fixed }S,\qquad S_c=\frac{V_b}{RC_{iss}x_c}\ \text{at fixed }R.$$

Turn-on occurs above these values. $R_c$ is a total, so the driver and internal resistances must be subtracted from it to find the permitted external resistor.

For small $m$ the Lambert term is negligible, $x_c\approx1/m$, and $R_c\approx D/(C_{gd}S)$. For $m$ just below one, $1-x_c/2\approx m$ gives $x_c\approx2(1-m)$. The two terms of the Lambert formula then nearly cancel, and a bracketed root search on $g(x)=m$, or this expansion, is numerically safer.

When turn-on does occur, the entry time follows from setting the rising solution equal to $D$, and the exit time from the decay:

$$t_{\rm in}=-\tau\ln\left(1-\frac{D}{RC_{gd}S}\right),\qquad t_{\rm out}=T+\tau\ln\frac{u_p}{D}.$$

The first logarithm is defined because $D<u_p<RC_{gd}S$.

## 5. Voltage-dependent Miller capacitance

In a power transistor $C_{gd}$ falls strongly as the drain-gate voltage $w=v_d-v$ rises. Let $Q(w)$ be the Miller charge and $C_{gd}(w)=dQ/dw>0$. The node balance is

$$C_{gs}\frac{du}{dt}+\frac uR=\frac{dQ(w)}{dt},\qquad w=v_d-V_{\rm off}-u.$$

By the chain rule the right side is $C_{gd}(w)(S-du/dt)$ during the ramp. Hence

$$\left[C_{gs}+C_{gd}(w)\right]\frac{du}{dt}=C_{gd}(w)S-\frac uR.$$

At $u=0$ the right side is positive, so $u$ does not become negative. Substituting $du/dt$ into $dw/dt=S-du/dt$ gives

$$\frac{dw}{dt}=\frac{C_{gs}S+u/R}{C_{gs}+C_{gd}(w)}>0.$$

The voltage $w$ therefore increases from its initial value $-V_{\rm off}$.

**Resistive bound.** At the peak, whether inside the ramp or at its end, $du/dt\ge0$ on approach, so $u_p\le RS\,C_{gd}(w)$. If $C_{gd}$ decreases with voltage, its largest value is the initial one, and

$$u_p\le RS\,C_{gd}(-V_{\rm off}).$$

**Charge bound.** Integrating the node balance from the start gives

$$C_{gs}u(t)+\frac1R\int_0^t u\,dt'=Q(w(t))-Q(-V_{\rm off}).$$

Suppose the gate reaches threshold. Then $u=D$ and $w=v_d-V_{th}\le V_b-V_{th}$, while the integral is positive. This requires $C_{gs}D<Q(V_b-V_{th})-Q(-V_{\rm off})$. Conversely, the device is immune at every finite $R$ and $S$ if

$$\boxed{\,C_{gs}(V_{th}-V_{\rm off})\ge Q(V_b-V_{th})-Q(-V_{\rm off})\,}$$

For constant $C_{gd}$ the right side is $C_{gd}(V_b-D)$, and the condition reduces to $D\ge V_{\rm div}$, as in Section 4.

Between these bounds the equation must be integrated. With time step $h$, a trapezoidal form that conserves the Miller charge is

$$C_{gs}(u_{n+1}-u_n)+\frac{h}{2R}(u_{n+1}+u_n)=Q(w_{n+1})-Q(w_n).$$

It is solved for $u_{n+1}$ by Newton iteration. The step must resolve both $\tau$ and the time in which $C_{gd}$ changes.

## 6. Worked example

The parameters are round values for a 650 V class enhancement-mode GaN transistor on a 400 V bus: $C_{gs}=250$ pF, $C_{gd}=5$ pF, $V_{th}=1.5$ V, $V_{\rm off}=0$ and $S=50$ V/ns. The ramp lasts $400/50=8$ ns. The Miller current is $5\ \text{pF}\times50\ \text{V/ns}=0.25$ A, and the divider limit is $400\times5/255=7.84$ V.

For $R=3\ \Omega$, $\tau=3\times255$ pF $=0.765$ ns. The ramp is more than ten time constants long, so the peak is $3\times0.25=0.75$ V, half the threshold. For $R=10\ \Omega$, $\tau=2.55$ ns and

$$u_p=2.5\left(1-e^{-8/2.55}\right)=2.39\ \text{V}.$$

This exceeds threshold. The gate crosses it at 2.34 ns and returns at 9.19 ns, so it stays above for 6.85 ns.

The boundary has $m=1.5/7.843=0.191$ and $x_c=5.20$:

$$R_c=\frac{400\ \text{V}}{(50\ \text{V/ns})(0.255\ \text{nF})(5.20)}=6.03\ \Omega.$$

A root search on the simulated charge balance gives the same value to the printed digits. The slow-ramp estimate, $1.5/0.25=6.0\ \Omega$, is slightly lower and errs on the safe side within this model. At $10\ \Omega$ the critical slope is 30.2 V/ns.

**The same charge, delivered earlier.** Now let

$$C_{gd}(w)=C_0+\frac{C_1}{(1+w/V_1)^2},\qquad Q(w)=C_0w+\frac{C_1V_1w}{V_1+w},$$

with $C_0=1.5$ pF, $C_1=38.5$ pF and $V_1=40$ V. The capacitance falls from 40 pF at zero to 1.82 pF at 400 V. The charge up to 400 V is 2.0 nC, the same as for the constant 5 pF.

With $R=3\ \Omega$ and all else unchanged, the peak is now 1.81 V instead of 0.75 V. The constant-capacitance verdict was safe; this one is not. The peak comes at 0.76 ns, when the drain has reached only 38 V. There $w=38.2-1.8=36.4$ V and $C_{gd}=12.05$ pF, and the condition $du/dt=0$ gives $u=3\times50\times0.01205=1.81$ V, as it should.

The charge account shows the cause. By that moment $Q(36.4\ \text{V})\approx0.79$ nC has arrived, about 39% of the total in under 10% of the ramp time. Of this, $250\ \text{pF}\times1.81\ \text{V}\approx0.45$ nC sits on $C_{gs}$; the remaining 0.34 nC has left through the resistor. An average capacitance spreads this early charge over the whole ramp.

The critical resistance drops from 6.03 to 2.10 $\Omega$. Using the small capacitance at bus voltage is worse still: $3\times50\times0.00182=0.27$ V, less than one sixth of the computed peak. The bounds of Section 5 are valid but loose here. The resistive one is $3\times50\times0.040=6$ V.

The charge condition guarantees immunity up to a bus voltage of 76.5 V for the constant law, but only 13.6 V for the falling one. With $R=1\ \text{M}\Omega$, close to the no-leakage limit, tests with the bus 1% below and 1% above each value gave peaks below and above threshold respectively.

## 7. What the model leaves out

**Gate-loop inductance.** Put an inductance $L$ in series with $R$, carrying current $i$. For constant capacitances, $L\,di/dt+Ri=u$ and $C_{iss}\,du/dt=C_{gd}S-i$. Differentiating the first equation and inserting the second gives

$$LC_{iss}\frac{d^2i}{dt^2}+RC_{iss}\frac{di}{dt}+i=C_{gd}S.$$

Comparison with the standard damped oscillator gives the damping ratio $\zeta=(R/2)\sqrt{C_{iss}/L}$. For $L=2$ nH and $3\ \Omega$, $\zeta=0.54$, so the gate overshoots. The peak rises from 0.75 to 0.93 V for constant $C_{gd}$, and from 1.81 to 2.61 V for the falling law. Reducing $R$ also reduces $\zeta$, and the rule that a smaller $R$ lowers the peak, derived for a loop without inductance, no longer holds throughout. For the falling law with 2 nH and an abrupt ramp the peak is 2.47 V at $1\ \Omega$, 2.42 V at $0.3\ \Omega$ and 2.75 V at $0.1\ \Omega$, all above threshold. The critical resistance of Section 6 does not carry over to this loop.

**Start of the ramp.** A drain waveform need not acquire its full slope at once. Let the slope be $S(1-e^{-t/t_s})$ with $t_s=1$ ns. The peak for the falling law at $3\ \Omega$, without inductance, drops from 1.81 to 1.43 V, just below threshold. The verdict changes again. The first nanosecond of the drain waveform is therefore needed as input; the slope measured in mid-ramp does not settle the matter.

**Common-source inductance.** An inductance of 0.05 nH shared by the gate and power loops, with source current changing at 2 A/ns, produces 0.1 V. Its sign follows that of the current change: a rising drain-to-source current lifts the internal source and lowers the gate-source voltage, and a falling current does the opposite.

**Temperature.** Taking a hot resistance of 3.9 $\Omega$ and a hot threshold of 1.3 V as a trial case, the peaks are 0.975 V for constant and 2.05 V for falling $C_{gd}$. The two verdicts at $3\ \Omega$ are unchanged, but both margins worsen.

**Channel current.** Let the channel carry 10 A per volt above threshold, without acting back on the ramp. The energy dissipated in this transistor, $\int v_d\,i_{ch}\,dt$, is then 0.09 µJ for $3\ \Omega$ with falling $C_{gd}$, where the gate is above threshold for 1.05 ns at low drain voltage. It is 11.8 µJ for $10\ \Omega$ with constant $C_{gd}$, where conduction persists to full bus voltage. Resistance and capacitance law both differ between these cases, so the ratio is not the effect of either alone. The same current also flows through the other transistor of the half-bridge, at voltage $V_b-v_d$, so the total added loss is $V_b\int i_{ch}\,dt$. The channel charges are 2.1 and 38.8 nC, and the totals are 0.84 and 15.5 µJ. In the first case about nine tenths of the added loss appears in the other transistor. Crossing the threshold does not by itself fix the loss. In the second case the current reaches $10\times(2.39-1.5)=8.9$ A, and the assumption of an unaffected ramp needs checking against the external circuit.

**Comparison with real devices.** The capacitances, threshold and slope are of the order found in fast 650 V GaN transistors, and the bus lies well below the rated voltage. They are rough values, not those of a particular part. The smooth form of $C_{gd}(w)$ is also a choice; field plates can make the real curve fall in steps. Among the assumptions varied here, the constancy of $C_{gd}$ has the largest effect on the peak: dropping it multiplies the $3\ \Omega$ value by 2.4. A voltage-dependent $C_{gs}$ was not examined. The inductive and soft-start results show that the corrected peak is itself uncertain by several tenths of a volt or more until the layout and waveform are known.

## 8. Use in a design calculation

For constant $C_{gd}$, evaluate the boxed criterion of Section 3, computing $1-e^{-x}$ with a dedicated routine when $x$ is small. For a real device, obtain $C_{gd}$ down to low drain voltage, integrate the equation of Section 5 with the actual start of the drain waveform, and include the gate-loop inductance.

If the margin is insufficient, a negative off-level adds distance to threshold. In the $3\ \Omega$ example with falling $C_{gd}$, no inductance and an abrupt ramp, $V_{\rm off}=-3$ V gives a peak gate voltage of $-1.36$ V, which is 2.86 V below threshold. The induced rise is 1.64 V rather than 1.81 V, because $w$ now starts at 3 V, where $C_{gd}$ is already smaller. This reduction depends on the drain starting at zero. If a GaN transistor conducts in reverse before the ramp, its drain starts below zero, and lower still with a negative off-level. The reduction of the induced rise can then vanish, although the added distance to threshold remains. In such a transistor a negative off-level also increases the loss during reverse conduction, which has to be weighed against the gain in margin. The remaining values are listed in the numerical output below.

## Values computed for the example and the checks

```
Bus voltage: 400 V
Drain slope: 50 V/ns
Ramp time: 8.00 ns
C_gs: 250 pF
C_gd, charge average: 5.0 pF
Threshold: 1.50 V
Off-level: 0.00 V
Miller current C_gd*S: 0.250 A
Capacitive-divider limit: 7.843 V
R = 3 ohm, tau: 0.765 ns
R = 3 ohm, R*C_gd*S: 0.750 V
R = 3 ohm, peak gate voltage: 0.750 V
R = 10 ohm, tau: 2.550 ns
R = 10 ohm, R*C_gd*S: 2.500 V
R = 10 ohm, peak gate voltage: 2.391 V
Ratio m: 0.19125 (no unit)
Critical x: 5.1999 (no unit)
Critical R, formula: 6.033 ohm
Critical R, simulation: 6.033 ohm
Critical slope at 10 ohm: 30.17 V/ns
10 ohm, threshold entry: 2.337 ns
10 ohm, threshold exit: 9.189 ns
10 ohm, time above threshold: 6.853 ns
Immune bus limit, constant C_gd: 76.50 V
Falling C_gd: floor: 1.5 pF
Falling C_gd: junction part: 38.5 pF
Falling C_gd: voltage scale: 40 V
Falling C_gd at 0 V: 40.00 pF
Falling C_gd at bus voltage: 1.82 pF
Total Miller charge, both laws: 2.000 nC
3 ohm, R*S*C_gd(bus): 0.273 V
3 ohm, peak with falling C_gd: 1.808 V
Time of that peak: 0.764 ns
Drain voltage at that peak: 38.2 V
Its time above threshold: 1.05 ns
Critical R, falling C_gd: 2.095 ohm
Immune bus limit, falling C_gd: 13.57 V
Gate-loop inductance: 2.0 nH
Damping ratio at 3 ohm: 0.536 (no unit)
3 ohm, constant C_gd, inductive peak: 0.931 V
3 ohm, falling C_gd, inductive peak: 2.614 V
Soft-start time of ramp: 1.0 ns
3 ohm, falling C_gd, soft-start peak: 1.425 V
Common-source inductance: 0.05 nH
Source-current slope: 2.0 A/ns
Common-source voltage, size: 0.100 V
Hot gate resistance: 3.90 ohm
Hot threshold: 1.30 V
Hot peak, constant C_gd: 0.975 V
Hot peak, falling C_gd: 2.053 V
3 ohm, falling C_gd, off-level -3 V, peak: -1.356 V
Transconductance for energy estimate: 10 A/V
Channel energy, 3 ohm, falling C_gd: 0.0882 uJ
Channel energy, 10 ohm, constant C_gd: 11.821 uJ
```
